\section*{Lateral Integration and the Tsu-Esaki Supply Function for Gate Tunnelling}

\section{Counting the current}

\textbf{Q.} Electrons in a silicon gate stack move in three dimensions, yet the gate current can be written as an integral over one energy. What licenses that?

\textbf{A.} Let us start from the three-dimensional count and see what has to be assumed. Take $x$ normal to the oxide, electrode 1 as emitter and electrode 2 as collector. In one valley with parabolic bands, measured from the emitter band edge at the oxide interface,
\begin{equation}
E=E_x+E_\perp,\quad E_x=\frac{\hbar^2k_x^2}{2m_x},\quad
E_\perp=\frac{\hbar^2k_y^2}{2m_y}+\frac{\hbar^2k_z^2}{2m_z}.
\end{equation}
Wavevectors are counted from the valley centre. Tunnelling is taken as elastic and coherent, so $E$ is conserved. A flat, uniform interface also conserves $k_y$ and $k_z$. Each electrode is in local equilibrium up to the interface, with occupation
\begin{equation}
f_i(E)=\frac{1}{1+\exp[(E-\mu_i)/kT]} .
\end{equation}
With two spins, the density of states in $k$-space is $2/(2\pi)^3$ per unit volume. Electrons with $k_x>0$ strike the oxide at speed $v_x$, and a fraction $T$ crosses.

\textbf{Q.} The final state may be occupied. Should there not be a factor $1-f_2$?

\textbf{A.} If it is included in both directions, it drops out:
\begin{equation}
f_1(1-f_2)-f_2(1-f_1)=f_1-f_2 .
\end{equation}
This needs the same transmission both ways. Let $\psi$ be the wave incident from the left with transmitted amplitude $t$, and $\chi$ the wave incident from the right with transmitted amplitude $t'$, at the same energy and lateral wavevector. Because $\psi$ and $\psi'/m$ are continuous and both waves obey the same equation, $(\psi\chi'-\chi\psi')/m$ is independent of $x$. Evaluated on the left it is $-2ik_1t'/m_1$; on the right it is $-2ik_2t/m_2$. With $v_i=\hbar k_i/m_i$ this gives $v_1t'=v_2t$, so
\begin{equation}
T_{21}=\frac{v_1}{v_2}|t'|^2=\frac{v_2}{v_1}|t|^2=T_{12}.
\end{equation}

For $g$ equivalent valleys, the magnitude of the current density, positive for net electron flow from 1 to 2, is therefore
\begin{equation}
J=\frac{2gq}{(2\pi)^3}\int dk_y\,dk_z\int_{k_x>0}dk_x\,v_x\,T\,(f_1-f_2).
\label{eq:k}
\end{equation}

\section{Doing the lateral integral}

\textbf{Q.} The speed $v_x$ belongs to the emitter. Why is the returning current not weighted with the collector's speed?

\textbf{A.} The speed cancels against the one-dimensional density of states. At fixed lateral wavevector,
\begin{equation}
v_x\,dk_x=\frac1\hbar\frac{\partial E}{\partial k_x}dk_x=\frac{dE_x}{\hbar},
\end{equation}
and the collector gives the same $dE/\hbar$ for its own speed. Where either side has no propagating state, $T=0$.

\textbf{Q.} The lateral masses may differ. What replaces the usual circular integration?

\textbf{A.} Stretch the ellipse into a circle. Put $k_y=\sqrt{2m_y}\,u/\hbar$ and $k_z=\sqrt{2m_z}\,w/\hbar$, so that $E_\perp=u^2+w^2=r^2$. Then
\begin{equation}
dk_y\,dk_z=\frac{2\sqrt{m_ym_z}}{\hbar^2}\,du\,dw
\;\longrightarrow\;\frac{2m_d}{\hbar^2}\,2\pi r\,dr
=\frac{2\pi m_d}{\hbar^2}\,dE_\perp ,
\end{equation}
with $m_d=\sqrt{m_ym_z}$. The arrow means integration over angle, allowed if $T$ does not depend on that angle. The constants combine as
\begin{equation}
\frac{2gq}{8\pi^3}\,\frac1\hbar\,\frac{2\pi m_d}{\hbar^2}
=\frac{gqm_d}{2\pi^2\hbar^3}\equiv P ,
\end{equation}
and hence
\begin{equation}
J=P\int_0^\infty dE_x\int_0^\infty dE_\perp\,T(E_x,E_\perp)\,[f_1-f_2].
\label{eq:double}
\end{equation}

\textbf{Q.} You still have two integrals. Does conservation of lateral momentum not remove one?

\textbf{A.} Not by itself. Conservation says which states connect, but $T$ may still depend on $E_\perp$. One further condition is needed: $T=T(E_x)$. Equal lateral masses in emitter, oxide and collector provide it, since the same lateral energy is then subtracted from $E$ in every layer. Under that condition $T$ leaves the inner integral. Writing $a=\mu-E_x$,
\begin{align}
\int_0^\infty\frac{dE_\perp}{1+e^{(E_\perp-a)/kT}}
&=\int_0^\infty\frac{e^{-(E_\perp-a)/kT}}{1+e^{-(E_\perp-a)/kT}}\,dE_\perp\nonumber\\
&=\left[-kT\ln\!\left(1+e^{-(E_\perp-a)/kT}\right)\right]_0^\infty\nonumber\\
&=kT\ln\!\left(1+e^{(\mu-E_x)/kT}\right).
\end{align}
Subtracting the collector term gives the Tsu-Esaki formula,
\begin{equation}
\begin{aligned}
J&=P\int_0^\infty T(E_x)\,S(E_x)\,dE_x,\\
S&=kT\ln\frac{1+\exp[(\mu_1-E_x)/kT]}{1+\exp[(\mu_2-E_x)/kT]} .
\end{aligned}
\label{eq:te}
\end{equation}
The supply function $S$ has the dimension of energy. Multiplied by $m_d/(2\pi^2\hbar^3)$, it is the net particle flux offered per unit area and longitudinal energy, per valley.

\textbf{Q.} Can that be checked without repeating the same integral?

\textbf{A.} Yes: sum equation (\ref{eq:k}) on a Cartesian grid of wavevectors. One test used a single valley with lateral masses $0.19\,m_0$ and $0.92\,m_0$, at 300 K, with $\mu_1=0.10$ eV and a bias of 0.05 V, small enough for both electrodes to matter. The barrier was the trapezoid described below. The grid sum and equation (\ref{eq:te}) both gave $3.005732\times10^{-4}$ A/cm$^2$.

\section{What the logarithm does}

\textbf{Q.} A logarithm in place of a Fermi function looks odd. What happens in cold electrodes?

\textbf{A.} For $a>0$, $kT\ln(1+e^{a/kT})$ tends to $a$; for $a<0$ it tends to zero. With $\mu_1>\mu_2$,
\begin{equation}
S\to
\begin{cases}
\mu_1-\mu_2,&E_x<\mu_2,\\
\mu_1-E_x,&\mu_2<E_x<\mu_1,\\
0,&E_x>\mu_1.
\end{cases}
\end{equation}
At a given $E_x$, the remaining energy $\mu_1-E_x$ can be spent on lateral motion, and the lateral density of states is constant. That produces the linear ramp. The plateau appears where filled collector states cancel part of it.

\textbf{Q.} And at small bias? I expect current to come from near the Fermi level.

\textbf{A.} Differentiating the one-electrode supply gives
\begin{equation}
\frac{\partial}{\partial\mu}\,kT\ln\!\left(1+e^{(\mu-E_x)/kT}\right)
=\frac{1}{1+e^{(E_x-\mu)/kT}}=f(E_x),
\end{equation}
so, to first order in $\mu_1-\mu_2$ and with the barrier held fixed, $J=P(\mu_1-\mu_2)\int T f\,dE_x$. In a degenerate emitter, with $T$ varying little over $kT$, the total energy is indeed near the Fermi level. The longitudinal energy can be lower, because the rest is lateral.

\textbf{Q.} Does the formula also contain emission over a barrier?

\textbf{A.} Let $T=0$ below a height $\mu_1+b$ and $T=1$ above it, with $b\gg kT$ and negligible return current. Then $\ln(1+y)\simeq y$ and
\begin{equation}
J\simeq P\,kT\int_{\mu_1+b}^{\infty}e^{(\mu_1-E_x)/kT}dE_x
=P(kT)^2e^{-b/kT}.
\end{equation}
This is Richardson emission. For $g=1$ and $m_d=m_0$, $Pk^2=120.17$ A/(cm$^2$K$^2$).

\section{A gate oxide in numbers}

\textbf{Q.} Put in a case. Which electrons are you counting?

\textbf{A.} Consider an accumulated, lightly doped n-type (100) silicon surface emitting through 2.0 nm of SiO$_2$ into an n$^+$ polysilicon gate. The oxide drop is $V=1.0$ V, a field of 5.0 MV/cm, and $T_{\rm lattice}=300$ K, so $kT=0.02585$ eV. Rough typical values are a barrier $\phi=3.1$ eV and an oxide mass $m_{ox}=0.50\,m_0$. I set $\mu_1=0.10$ eV and, for simplicity, $\mu_2=\mu_1-qV=-0.90$ eV. The gate surface is depleted at this polarity, so its Fermi level would lie lower still; that only shrinks a return current that is already negligible.

I count the two valleys centred at zero lateral wavevector, with $g=2$ and $m_d=m_t=0.19\,m_0$. The other four carry a conserved lateral wavevector $k_0$ of about 9.84 nm$^{-1}$. In a parabolic oxide band this adds $\hbar^2k_0^2/2m_{ox}=7.37$ eV to the barrier at the valley centre. Applied to every electron in these valleys, that would make their current $7\times10^{-10}$ of that of the counted pair. Electrons displaced from the centre towards zero lateral wavevector meet a lower barrier, and including them raises the ratio to about $10^{-8}$. A parabola is not credible so far from the band minimum, so this supports neglecting them within the model and is not a prediction of their current.

\textbf{Q.} Is $\mu_1=0.10$ eV compatible with that field?

\textbf{A.} Let $\zeta(x)$ be the Fermi energy above the local band edge. Treat the layer classically in the sense that its levels are not quantized, but keep Fermi occupation. With $m_l=0.92\,m_0$ the mass along a valley's axis, the six valleys then give the bulk density
\begin{equation}
n(\zeta)=\frac{6}{2\pi^2}\,\frac{2^{3/2}m_t\sqrt{m_l}}{\hbar^3}\int_0^\infty\frac{\sqrt{\varepsilon}\,d\varepsilon}{1+e^{(\varepsilon-\zeta)/kT}} .
\end{equation} Since $|d\zeta/dx|=qF$, Poisson's equation is $\epsilon_{Si}\zeta''=q^2n(\zeta)$. Multiplying by $\zeta'$ and integrating from the field-free bulk, with doping neglected, gives
\begin{equation}
\tfrac12\epsilon_{Si}F_{Si}^2=\int_{-\infty}^{\mu_1}n(\zeta)\,d\zeta .
\end{equation}
Continuity of displacement makes $F_{Si}=1.67$ MV/cm, and the solution is $\mu_1=0.101$ eV.

\textbf{Q.} What transmission will you use?

\textbf{A.} Under the barrier write $\psi=e^{-s}$, which gives $(s')^2-s''=\kappa^2$. If $\kappa$ changes slowly over a length $1/\kappa$, drop $s''$; then $s'=\kappa$ and the density falls by $\exp(-2\int\kappa\,dx)$. This WKB estimate omits matching factors at the interfaces. It also assumes that the gate has a state at the same energy and lateral wavevector, which is not assured in every grain of a polysilicon gate. For the trapezoid $U=\phi-qVx/d$, $dx=-(d/qV)\,dU$, and
\begin{align}
\ln T&=-\frac{2\sqrt{2m_{ox}}}{\hbar}\int_0^d\sqrt{U-E_x}\,dx\nonumber\\
&=-\frac{4\sqrt{2m_{ox}}\,d}{3\hbar qV}
\left[(\phi-E_x)^{3/2}-(\phi-qV-E_x)^{3/2}\right],
\label{eq:wkb}
\end{align}
valid for $E_x<\phi-qV$. With $\hbar^2/2m_0=0.0381$ eV\,nm$^2$, the factor before the bracket is $9.66$ eV$^{-3/2}$. At $E_x=0.05$ eV the bracket is $5.327-2.935=2.391$ eV$^{3/2}$, so $T=e^{-23.1}=9.3\times10^{-11}$.

\begin{center}
\begin{tabular}{ccc}
$E_x$ (eV)&$S$ (eV)&$T$\\
0.00&0.1005&$7.4\times10^{-11}$\\
0.05&0.0535&$9.3\times10^{-11}$\\
0.10&0.0179&$1.17\times10^{-10}$\\
0.20&0.0005&$1.86\times10^{-10}$
\end{tabular}
\end{center}

At $E_x=\mu_1$ the supply is $kT\ln2=0.0179$ eV. The gate contributes $2\times10^{-17}$ eV to $S$ at $E_x=0$, so the return current is negligible here. The prefactor is $P=6.150\times10^9$ A/(cm$^2$eV$^2$), and
\begin{equation}
\begin{aligned}
J&=(6.150\times10^9)(5.615\times10^{-13})\ \mathrm{A/cm^2}\\
&=3.5\times10^{-3}\ \mathrm{A/cm^2}=35\ \mathrm{A/m^2}.
\end{aligned}
\end{equation}

\textbf{Q.} How much of that is supply and how much is barrier?

\textbf{A.} Setting $T=1$ gives the incident current. Write $L(z)=kT\ln(1+e^{z/kT})$, which obeys $L(z)=z+L(-z)$. With the gate term dropped,
\begin{align}
\int_0^\infty S\,dE_x&=\int_{-\infty}^{\mu_1}L(z)\,dz
=\int_{-\infty}^0L\,dz+\int_0^{\mu_1}[z+L(-z)]\,dz\nonumber\\
&=\frac{\mu_1^2}{2}+2\int_{-\infty}^0L\,dz-\int_{-\infty}^{-\mu_1}L\,dz\nonumber\\
&\simeq\frac{\mu_1^2}{2}+\frac{\pi^2}{6}(kT)^2-(kT)^2e^{-\mu_1/kT}.
\end{align}
The middle integral follows from $\int_0^\infty\ln(1+e^{-u})du=1-\frac14+\frac19-\dots=\pi^2/12$; the last uses $\ln(1+y)\simeq y$. The three terms are $0.00500$, $0.00110$ and $-0.00001$ eV$^2$, totalling $0.00609$ eV$^2$. Multiplication by $P$ gives $3.7\times10^7$ A/cm$^2$. The ratio of tunnel to incident current is $9.2\times10^{-11}$.

At 400 K, with $\mu_1$ held fixed, the same expression gives $0.00689$ eV$^2$, a rise of 13\%. The computed current rises by 18\%; the remainder comes from the shift of the supply to energies with larger $T$. This is not the temperature dependence of a device at fixed oxide field: there $\mu_1$ itself falls on heating, which offsets the rise.

\section{Where the separation fails}

\textbf{Q.} You required equal lateral masses, then used 0.19 in silicon and 0.50 in the oxide. Is that not a contradiction?

\textbf{A.} It makes equation (\ref{eq:te}) an approximation here. Conserved lateral wavevector turns a silicon lateral energy $E_\perp$ into $E_\perp m_t/m_{ox}$ in the oxide. The longitudinal energy left there is
\begin{equation}
E-\frac{m_t}{m_{ox}}E_\perp=E_x+\gamma E_\perp,\qquad
\gamma=1-\frac{m_t}{m_{ox}}=0.62 .
\end{equation}
Lateral motion now helps tunnelling, because the heavier oxide mass takes less energy for the same wavevector. To first order, $T(E_x+\gamma E_\perp)\simeq T(E_x)(1+\gamma\lambda E_\perp)$ with $\lambda=d\ln T/dE_x$. Equation (\ref{eq:wkb}) gives
\begin{equation}
\lambda=\frac{2\sqrt{2m_{ox}}\,d}{\hbar qV}
\left[\sqrt{\phi-E_x}-\sqrt{\phi-qV-E_x}\right]=4.56\ \mathrm{eV^{-1}}
\end{equation}
at the flux-averaged $E_x=0.053$ eV. The flux-averaged lateral energy is $0.044$ eV, so
\begin{equation}
\frac{J_{\rm double}}{J}\simeq1+0.62\times4.56\times0.044=1.12 .
\end{equation}
The double integral (\ref{eq:double}) gives 1.14, and a separate sum over wavevectors confirms that integral. Separating the variables therefore costs about 12\% of the double-integral current here. The correction grows with $\lambda$, which at fixed field and barrier grows with oxide thickness in this direct-tunnelling range.

\textbf{Q.} An accumulation layer is a narrow well. Why may I use bulk states at all?

\textbf{A.} This is a serious weakness. Replace the layer by a triangular well with a hard wall at the oxide:
\begin{equation}
-\frac{\hbar^2}{2m_l}\psi''+qFx\,\psi=E\psi,\qquad m_l=0.92\,m_0 .
\end{equation}
With $\ell=(\hbar^2/2m_lqF)^{1/3}$ and $z=x/\ell-E/(qF\ell)$ this becomes $\psi''=z\psi$, whose decaying solution is the Airy function. Its first zero, $z=-2.338$, must lie at the wall, so $E_1=2.338\,qF\ell$. A classical particle of this energy leaves the wall with momentum $p=\sqrt{2m_lE_1}$ and returns after $2p/qF$. If all $N_s$ electrons per area occupy this level,
\begin{equation}
J_{\rm layer}\simeq qN_s\,\frac{qF}{2p}\,T(E_1),\qquad
N_s=\frac{\epsilon_{ox}F_{ox}}{q}=1.08\times10^{13}\ \mathrm{cm^{-2}} .
\end{equation}
The real well is not triangular, since the electrons screen the field. Using the full surface field gives $E_1=0.245$ eV and 6.0 times the original current; half that field gives $0.154$ eV and 2.5 times. These are two estimates, not bounds. They use the WKB $T$, whose missing matching factors depend on the normal speed and so do not cancel in the ratio. Both place all electrons in the favourable valleys and raise their longitudinal energy.

\textbf{Q.} Then how close is 3.5 mA/cm$^2$ to a real device?

\textbf{A.} The thickness, barrier, mass and gate doping are roughly those of a thin-oxide silicon transistor, and the field is about half of a rough 10 MV/cm breakdown field. The current is a model value, uncertain by more than a factor of ten. Beside the quantized layer, each of the following was changed separately, and the factors should not be multiplied together.
\begin{itemize}
\item Matching the waves at the interfaces, instead of using WKB, multiplies $J$ by 0.58 when the normal mass is $0.92\,m_0$ in both electrodes. The factor depends on the gate mass, which varies from grain to grain; for $0.19\,m_0$ in the gate it is 0.70.
\item In the full-depletion approximation, a gate doped at $10^{20}$ cm$^{-3}$ leaves 0.92 V on the oxide when oxide and gate share 1.0 V; with $\mu_1$ kept at 0.10 eV the factor is 0.84. Electrons in so heavily doped a gate are degenerate and leave no sharp depletion edge, so the gate takes somewhat more of the voltage and the factor is smaller. The weaker field would also lower $\mu_1$ and reduce the current further.
\item If roughness or disorder fully relaxed the lateral wavevector and gave the other four valleys the same $T(E_x)$, they would add 4.4 times the original current. This is the ratio $4\sqrt{m_lm_t}/2m_t$ of their prefactors.
\item The first image charge in each electrode lowers the barrier by $C[1/x+1/(d-x)]$. With relative permittivities 2.1 for the fast response of the oxide and 11.7 for silicon, $C=\frac{q^2}{16\pi\epsilon_0\times2.1}\,\frac{11.7-2.1}{11.7+2.1}=0.119$ eV\,nm. The factor is 29.
\end{itemize}

\textbf{Q.} A factor of 29 from an image correction? That dwarfs everything else.

\textbf{A.} It does, and it should be read with care. At mid-oxide the lowering is $2\times0.119/1.0=0.24$ eV. Applied uniformly, that would give about $e^{4.56\times0.24}\simeq3$. The lowering is larger everywhere else, and it diverges at the interfaces, where a sharp-boundary image law cannot be trusted. Repeated images are also omitted. If $\phi$ and $m_{ox}$ had been fitted to measured currents with a plain trapezoid, adding the image term afterwards would count part of it twice.

\textbf{Q.} So which part of the calculation survives if I distrust the barrier?

\textbf{A.} The supply function does, provided the bulk-like emitter states, local equilibrium, conserved lateral wavevector and $T=T(E_x)$ are kept. A better barrier then changes $T$ and leaves $S$ alone. If $T$ depends on $E_\perp$, return to equation (\ref{eq:double}). If the emitter is quantized, replace the continuous supply by a sum over levels. If scattering or traps carry the electrons, the coherent count in equation (\ref{eq:k}) has to be replaced as well. The numerical output lists the main results quoted here.

\section*{Table of computed values}
\begin{verbatim}
Oxide thickness 2.0 nm, oxide voltage 1.0 V
Oxide field 5.00 MV/cm
Barrier 3.1 eV, oxide mass 0.50 m0
Silicon masses: lateral 0.19, normal 0.92 m0
Temperature 300 K, kT 0.02585 eV
Surface Fermi energy mu1 0.10 eV, mu2 -0.90 eV
Prefactor for mass m0, one valley 1.6183e+10 A/cm2/eV^2
Prefactor for two valleys 6.1496e+09 A/cm2/eV^2
Richardson constant for mass m0 120.17 A/cm2/K2
k-space test at 0.05 V, one valley: sum 3.005732e-04 A/cm2
k-space test, supply formula 3.005732e-04 A/cm2
Ex 0.00 eV: S 0.10053 eV, T 7.385e-11
Ex 0.05 eV: S 0.05349 eV, T 9.265e-11
Ex 0.10 eV: S 0.01792 eV, T 1.165e-10
Ex 0.15 eV: S 0.00349 eV, T 1.469e-10
Ex 0.20 eV: S 0.00053 eV, T 1.856e-10
Gate part of S at Ex=0: 1.96e-17 eV
Integral of S over Ex 6.08546e-03 eV^2
Integral of T*S over Ex 5.6146e-13 eV^2
Incident current density 3.742e+07 A/cm2
Tunnel current density J 3.453e-03 A/cm2 = 3.453e+01 A/m2
Flux-averaged transmission 9.226e-11
Flux-averaged Ex 0.0526 eV, lateral energy 0.0438 eV
gamma 0.620, d ln T/dE 4.562 per eV
Oxide lateral mass: J ratio 1.139
Oxide lateral mass, first-order ratio 1.124
Wave matching: J ratio to WKB 0.584
Image coefficient 0.1193 eV nm, J ratio 28.73
Classical surface Fermi energy at this field 0.1010 eV
Surface sheet density 1.078e+13 cm^-2
Silicon surface field 1.667 MV/cm
Quantized layer, full field: level 0.245 eV, rate 5.21e+13 1/s
Quantized layer, full field: J ratio 5.97
Quantized layer, half field: level 0.154 eV, rate 3.28e+13 1/s
Quantized layer, half field: J ratio 2.46
Gate doping 1.0e+20 cm^-3, oxide voltage left 0.923 V
Gate depletion: J ratio 0.836
Four valleys: lateral wavevector 9.84 1/nm, added barrier 7.37 eV
Four valleys, wavevector kept: J4/J 7.2e-10
Four valleys, wavevector relaxed: J4/J 4.40
At 400 K, same surface Fermi energy: J ratio 1.180
Field over rough breakdown field (10 MV/cm) 0.50
\end{verbatim}
